# Peak temperature of diffusion-limited hydrogen desorption from a uniformly charged plate: a program that tests the result

```python
"""
Result under test: hydrogen leaving a uniformly charged plate by diffusion,
heated at constant rate beta, peaks very nearly where
    E beta/(k T^2) = (pi^2 D0/L^2) exp(-E/(k T)),
the first-order condition with pi^2 D0/L^2 as frequency.
Symbols: L thickness (cm), D = D0 exp(-E/kT) (cm^2/s), E (eV), T (K),
a = pi^2 D/L^2 (1/s), x = E/kT, u = a k T^2/(E beta), tau = integral of a dt,
g = sum n^2 exp(-n^2 tau)/sum exp(-n^2 tau), n odd; delta = g - 1 at the peak.
Both faces are open and held at zero concentration.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import exp1

kB = const.k / const.e
odd2 = np.arange(1, 2000, 2, dtype=float) ** 2


def moment(tau, power):
    return (np.exp(-np.multiply.outer(tau, odd2)) * odd2 ** power).sum(axis=-1)


def g_factor(tau):
    return moment(tau, 1) / moment(tau, 0)


def fraction_left(tau):
    return 8 / np.pi ** 2 * moment(tau, -1)


def h_factor(x):
    return x - x * x * np.exp(x) * exp1(x)


def mode_rate(T, plate):
    E, D0, L, beta = plate
    return np.pi ** 2 * D0 / L ** 2 * np.exp(-E / (kB * T))


def u_value(T, plate):
    E, D0, L, beta = plate
    return mode_rate(T, plate) * kB * T ** 2 / (E * beta)


def tau_from_zero(T, plate):
    return u_value(T, plate) * h_factor(plate[0] / (kB * T))


def simple_peak(plate):
    return brentq(lambda T: np.log(u_value(T, plate)), 80, 3000)


def series_peak(plate, tau_extra=0.0):
    T1 = simple_peak(plate)
    return brentq(lambda T: u_value(T, plate)
                  * g_factor(tau_from_zero(T, plate) + tau_extra) - 1,
                  0.8 * T1, 1.001 * T1)


def delta_of(x):
    target = h_factor(x) if np.isfinite(x) else 1.0
    tau = brentq(lambda t: t * g_factor(t) - target, 0.05, 1.1)
    return g_factor(tau) - 1


def locate_peak(T, flux, T_low):
    keep = T > T_low
    T, flux = T[keep], flux[keep]
    i = np.argmax(flux)
    width = 0.025 * T[i]
    near = abs(T - T[i]) < width
    poly = np.polyfit((T[near] - T[i]) / width, flux[near] / flux[i], 4)
    roots = np.roots(np.polyder(poly))
    roots = roots[abs(roots.imag) < 1e-9].real
    return T[i] + width * roots[np.argmin(abs(roots))]


def simulate(plate, T_start, sine_load=False, cells=200, steps=3000):
    """Crank-Nicolson solution on half the plate; uses no mode series."""
    E, D0, L, beta = plate
    T1 = simple_peak(plate)
    T_edges = np.linspace(T_start, 1.1 * T1, steps + 1)
    dt = (T_edges[1] - T_edges[0]) / beta
    T_mid = 0.5 * (T_edges[1:] + T_edges[:-1])
    dx = L / 2 / cells
    pos = dx * np.arange(1, cells + 1)
    c = np.sin(np.pi * pos / L) if sine_load else np.ones(cells)
    weights = np.full(cells, 1 / cells)
    weights[-1] /= 2
    content = [weights @ c]
    band = np.zeros((3, cells))
    for T in T_mid:
        r = D0 * np.exp(-E / (kB * T)) * dt / dx ** 2
        lap = -2 * c
        lap[1:] += c[:-1]
        lap[:-1] += c[1:]
        lap[-1] += c[-2]
        band[0, 1:] = -r / 2
        band[1] = 1 + r
        band[2, :-1] = -r / 2
        band[2, -2] = -r
        c = solve_banded((1, 1), band, c + r / 2 * lap)
        content.append(weights @ c)
    content = np.array(content)
    loss = -np.diff(content) / dt
    Tp = locate_peak(T_mid, loss, 0.8 * T1)
    return Tp, np.interp(Tp, T_mid, loss), np.interp(Tp, T_edges, content)


# Identities behind the peak condition
for tau in (0.05, 0.3, 1.0, 2.0):
    s = np.pi ** 2 / (4 * tau)
    m = np.arange(1, 80)
    bose = lambda y: y * np.exp(-y) / (1 - np.exp(-y))
    dual = 0.5 + np.sum(bose(2 * m * s) + 2 * bose((2 * m - 1) * s))
    assert abs(dual - tau * g_factor(tau)) < 1e-9
for x in (5.0, 10.0, 20.0):
    laplace = quad(lambda v: np.exp(-v) / (1 + v / x) ** 2, 0, np.inf)[0]
    assert abs(laplace - h_factor(x)) < 1e-7

# Example: hydrogen in copper, rough typical values
E, D0, L, beta, T0 = 0.40, 0.01, 0.1, 0.1, 300.0
plate = (E, D0, L, beta)
tau_start = tau_from_zero(T0, plate)
T_simple = simple_peak(plate)
T_true = series_peak(plate, -tau_start)
x_peak = E / (kB * T_true)
tau_peak = tau_from_zero(T_true, plate) - tau_start
direct = quad(lambda T: mode_rate(T, plate) / beta, T0, T_true, epsabs=1e-12)[0]
assert abs(direct - tau_peak) < 1e-7
delta = g_factor(tau_peak) - 1
shift_formula = T_true * np.log(1 + delta) / (x_peak + 2)
T_sim, loss_sim, left_sim = simulate(plate, T0)
assert abs(T_sim - T_true) < 0.02
assert abs((T_simple - T_sim) / shift_formula - 1) < 0.06
assert abs(delta / delta_of(x_peak) - 1) < 0.02
assert abs(left_sim - fraction_left(tau_peak)) < 5e-4

# A load in the lowest mode alone must give the first-order peak
T_sine = simulate(plate, T0, sine_load=True)[0]
assert abs(T_sine - T_simple) < 0.02

# Thin and thick plates move x at the peak over a wide range
other = []
for thickness, T_begin in ((0.003, 150.0), (1.0, 300.0)):
    p = (E, D0, thickness, beta)
    Ts = simulate(p, T_begin)[0]
    Tt = series_peak(p, -tau_from_zero(T_begin, p))
    assert abs(Ts - Tt) < 0.03
    other.append((thickness, E / (kB * Ts), Ts, simple_peak(p)))

# Recovery of E and D0 from simulated peaks at several heating rates
rates = np.array([0.03, 0.1, 0.3, 1.0])
peaks = np.array([simulate((E, D0, L, b), T0)[0] for b in rates])
slope, intercept = np.polyfit(1 / peaks, np.log(rates / peaks ** 2), 1)
E_fit = -slope * kB
D0_fit = np.exp(intercept) * E_fit / kB * L ** 2 / np.pi ** 2
assert abs(E_fit / E - 1) < 0.006 and abs(D0_fit / D0 - 1) < 0.06

# Whole trace, compared with a first-order trace of the same frequency
T = np.linspace(T0, 800, 2501)


def clock(rate):
    return cumulative_trapezoid(rate, T, initial=0) / beta


rate = mode_rate(T, plate)
tau_T = clock(rate)
flux = rate * moment(tau_T, 0)
first_order = rate * np.exp(-tau_T)


def half_width(signal):
    use = T > 330
    t, y = T[use], signal[use] / signal[use].max()
    i = np.argmax(y)
    low = np.interp(0.5, y[:i + 1], t[:i + 1])
    high = np.interp(0.5, y[i:][::-1], t[i:][::-1])
    return high - low


width_diff, width_first = half_width(flux), half_width(first_order)
assert width_diff > width_first
early = (T > T0 + 1) & (T < 350)
i_min = np.argmin(flux[early])
T_min, flux_min = T[early][i_min], flux[early][i_min]
T_min_formula = brentq(lambda t: u_value(t, plate)
                       * (2 * h_factor(E / (kB * t)) - 1) - 2 * tau_start,
                       301, 345)
assert abs(T_min - T_min_formula) < 0.5
ratio_min = flux_min / flux[T > 400].max()
left_first = np.exp(-tau_from_zero(T_simple, plate) + tau_start)
E_false = brentq(lambda e: np.log(e * beta / (kB * T_true ** 2) / 1e13)
                 + e / (kB * T_true), 0.2, 5)

# Charge from hydrogen gas, rough Sieverts law for copper
N_Cu, sol0, E_sol, T_charge, p_charge = 8.5e22, 7e-5, 0.40, 900.0, 760.0


def solubility(temp):
    return N_Cu * sol0 * np.exp(-E_sol / (kB * temp))


c0 = solubility(T_charge) * np.sqrt(p_charge)
D_peak = D0 * np.exp(-E / (kB * T_true))
J_peak = 4 * c0 * D_peak / L * moment(tau_peak, 0)
assert abs(J_peak / (c0 * L / 2 * loss_sim) - 1) < 1e-3

# Size of neglected effects
T_ref = locate_peak(T, flux, 400)
assert abs(T_ref - T_true) < 0.02
quench, dwell = 500.0, 3600.0
tau_quench = tau_from_zero(T_charge, (E, D0, L, quench))
tau_dwell = mode_rate(T0, plate) * dwell
tau_before = tau_quench + tau_dwell
lost_before = 1 - fraction_left(tau_before)
assert abs(lost_before / (4 / np.pi ** 1.5 * np.sqrt(tau_before)) - 1) < 0.01
shift_before = series_peak(plate, tau_before - tau_start) - T_true

side = 2.0
r = (L / side) ** 2
F1, Fr = fraction_left(tau_T), fraction_left(r * tau_T)
flux_edges = rate * (moment(tau_T, 0) * Fr ** 2
                     + 2 * r * F1 * Fr * moment(r * tau_T, 0))
shift_edges = locate_peak(T, flux_edges, 400) - T_ref

expansion = 1.7e-5
rate_exp = rate / (1 + expansion * (T - T0)) ** 2
shift_exp = locate_peak(T, rate_exp * moment(clock(rate_exp), 0), 400) - T_ref

trap_share, trap_energy = 1e-6, 0.40
rate_trap = rate / (1 + trap_share * np.exp(trap_energy / (kB * T)))
shift_trap = locate_peak(T, rate_trap * moment(clock(rate_trap), 0), 400) - T_ref

shift_E = series_peak((E + 0.01, D0, L, beta)) - series_peak(plate)

mass_H2 = 2 * (const.m_p + const.m_e)
impinge = const.torr / np.sqrt(2 * np.pi * mass_H2 * const.k * T_true) * 1e-4
stick_min = J_peak / (2 * impinge * (0.01 * c0 / solubility(T_true)) ** 2)
p_bubble = (c0 / solubility(T_true)) ** 2

print("INPUTS (copper values are rough)")
print(f"E = {E:.2f} eV, D0 = {D0:.3f} cm^2/s")
print(f"L = {10*L:.1f} mm, beta = {beta:.2f} K/s, T0 = {T0:.0f} K")
print("PEAK")
print(f"frequency pi^2 D0/L^2 = {np.pi**2*D0/L**2:.3f} 1/s")
print(f"first-order peak temperature = {T_simple:.2f} K")
print(f"series peak temperature = {T_true:.2f} K")
print(f"finite-difference peak temperature = {T_sim:.2f} K")
print(f"finite-difference peak, sine load = {T_sine:.2f} K")
print(f"x = E/kTp = {x_peak:.3f}, h(x) = {h_factor(x_peak):.4f}")
print(f"tau at peak = {tau_peak:.4f}, tau0 = {tau_start:.2e}")
print(f"delta at peak = {100*delta:.3f} %")
print(f"8 exp(-8 tau) at peak = {800*np.exp(-8*tau_peak):.3f} %")
print(f"shift from formula = {shift_formula:.3f} K")
print("UNIVERSAL CORRECTION")
for x in (5, 10, 15, 20, 30, np.inf):
    print(f"x = {x}: delta = {100*delta_of(x):.3f} %")
print("OTHER THICKNESSES (finite difference, first-order)")
for thickness, xo, Ts, T1 in other:
    print(f"L = {10*thickness:.2f} mm: x = {xo:.2f}, {Ts:.2f} K, {T1:.2f} K")
print("HEATING-RATE PLOT")
for b, tp in zip(rates, peaks):
    print(f"beta = {b:.2f} K/s: Tp = {tp:.2f} K")
print(f"fitted E = {E_fit:.4f} eV, fitted D0 = {D0_fit:.5f} cm^2/s")
print(f"E if frequency 1e13 1/s is assumed = {E_false:.3f} eV")
print("TRACE")
print(f"charge in modes n >= 3 = {100*(1-8/np.pi**2):.2f} %")
print(f"left at peak, diffusion = {100*fraction_left(tau_peak):.2f} %")
print(f"left at peak, first order = {100*left_first:.2f} %")
print(f"full half-width, diffusion = {width_diff:.1f} K")
print(f"full half-width, first order = {width_first:.1f} K")
print(f"early flux minimum at {T_min:.1f} K, formula {T_min_formula:.1f} K")
print(f"flux at minimum / flux at peak = {ratio_min:.4f}")
print("CHARGE AND FLUX")
print(f"solubility: {sol0:.0e} H/Cu/sqrt(Torr), heat {E_sol:.2f} eV")
print(f"charged at {T_charge:.0f} K, {p_charge:.0f} Torr; Cu {N_Cu:.1e} cm^-3")
print(f"c0 = {c0:.3e} cm^-3 = {1e6*c0/N_Cu:.2f} H per million Cu")
print(f"D at peak = {D_peak:.3e} cm^2/s")
print(f"peak flux per face = {J_peak:.3e} H/(cm^2 s)")
print("NEGLECTED EFFECTS (peak shifts)")
print(f"quench {quench:.0f} K/s: tau = {tau_quench:.4f}")
print(f"storage {dwell:.0f} s at {T0:.0f} K: tau = {tau_dwell:.4f}")
print(f"both: charge lost {100*lost_before:.1f} %, shift {shift_before:.3f} K")
print(f"edges, square of side {10*side:.0f} mm: {shift_edges:.2f} K")
print(f"thermal expansion {expansion:.1e} 1/K: {shift_exp:.2f} K")
print(f"traps {trap_share:.0e} per site, {trap_energy:.2f} eV: {shift_trap:.2f} K")
print(f"E larger by 0.01 eV: {shift_E:.2f} K")
print(f"sticking for surface at 1 % of c0: {stick_min:.1e}")
print(f"ideal H2 pressure matching c0 at peak T: {p_bubble:.2e} Torr")
print("finished without a failed check")
```

It prints:

```
INPUTS (copper values are rough)
E = 0.40 eV, D0 = 0.010 cm^2/s
L = 1.0 mm, beta = 0.10 K/s, T0 = 300 K
PEAK
frequency pi^2 D0/L^2 = 9.870 1/s
first-order peak temperature = 533.13 K
series peak temperature = 532.55 K
finite-difference peak temperature = 532.55 K
finite-difference peak, sine load = 533.13 K
x = E/kTp = 8.716, h(x) = 0.8259
tau at peak = 0.8161, tau0 = 3.25e-04
delta at peak = 1.167 %
8 exp(-8 tau) at peak = 1.169 %
shift from formula = 0.577 K
UNIVERSAL CORRECTION
x = 5: delta = 2.482 %
x = 10: delta = 1.001 %
x = 15: delta = 0.690 %
x = 20: delta = 0.562 %
x = 30: delta = 0.451 %
x = inf: delta = 0.274 %
OTHER THICKNESSES (finite difference, first-order)
L = 0.03 mm: x = 14.68, 316.15 K, 316.29 K
L = 10.00 mm: x = 5.17, 898.18 K, 901.10 K
HEATING-RATE PLOT
beta = 0.03 K/s: Tp = 478.33 K
beta = 0.10 K/s: Tp = 532.55 K
beta = 0.30 K/s: Tp = 592.61 K
beta = 1.00 K/s: Tp = 673.88 K
fitted E = 0.4007 eV, fitted D0 = 0.01030 cm^2/s
E if frequency 1e13 1/s is assumed = 1.604 eV
TRACE
charge in modes n >= 3 = 18.94 %
left at peak, diffusion = 35.85 %
left at peak, first order = 43.80 %
full half-width, diffusion = 157.9 K
full half-width, first order = 131.0 K
early flux minimum at 315.0 K, formula 315.0 K
flux at minimum / flux at peak = 0.1187
CHARGE AND FLUX
solubility: 7e-05 H/Cu/sqrt(Torr), heat 0.40 eV
charged at 900 K, 760 Torr; Cu 8.5e+22 cm^-3
c0 = 9.441e+17 cm^-3 = 11.11 H per million Cu
D at peak = 1.639e-06 cm^2/s
peak flux per face = 2.741e+13 H/(cm^2 s)
NEGLECTED EFFECTS (peak shifts)
quench 500 K/s: tau = 0.0148
storage 3600 s at 300 K: tau = 0.0068
both: charge lost 10.5 %, shift 0.097 K
edges, square of side 20 mm: -3.49 K
thermal expansion 1.7e-05 1/K: 0.29 K
traps 1e-06 per site, 0.40 eV: 0.55 K
E larger by 0.01 eV: 12.06 K
sticking for surface at 1 % of c0: 1.4e-10
ideal H2 pressure matching c0 at peak T: 9.37e+05 Torr
finished without a failed check
```
